**Photon yield through the mirror of a lossy cavity**

For a resonant, initially excited emitter, the program tests $P=\frac{C}{1+C}\frac{\kappa}{\kappa+\gamma}$ with $C=4g^2/(\kappa\gamma)$, where $g$ is the coupling, $\kappa$ the energy decay rate through the mirror and $\gamma$ the emitter's population decay rate into other channels. It asserts agreement with numerically integrated amplitude equations for five parameter sets, from weak to strong coupling, and also checks the time-integrated exchange current. A Hermitian model with explicit outside modes tests the loss description: $P$ is 0.63663 and 0.63410 for half-bandwidths of $30g$ and $60g$, approaching the formula's 0.63158. A master equation tests the extension to detuning and pure dephasing, the optimum at $\kappa=2g$ and the equal yields for $\kappa$ and $4g^2/\kappa$. The eigenvalues of the amplitude equations test the decay rate $\gamma+4g^2/\kappa$ in a very lossy cavity. In the worked example, the outer two mirrors both give $P=0.529$, and the middle one, with $\kappa=2g$, gives 0.694.

## Program and output

```python
# Result under test: an initially excited emitter in a resonant lossy cavity
# releases its photon through the mirror with probability
#     P = C/(1+C) * kappa/(kappa+gamma),   C = 4 g^2/(kappa gamma).
# g: coupling (angular frequency; lossless Rabi splitting is 2g)
# kappa: cavity energy decay rate, all through the mirror
# gamma: emitter population decay rate into all other channels
# With detuning delta and pure dephasing rate dephasing of the coherence:
#     P = kappa R/(kappa gamma + R(kappa+gamma)),
#     R = g^2 W/(W^2/4 + delta^2),  W = kappa+gamma+2*dephasing.
import numpy as np
from scipy.integrate import solve_ivp
from scipy.linalg import expm, eigh
from scipy.optimize import minimize_scalar


def formula(g, kappa, gamma):
    C = 4 * g**2 / (kappa * gamma)
    return C / (1 + C) * kappa / (kappa + gamma)


def general_formula(g, kappa, gamma, delta, dephasing):
    width = kappa + gamma + 2 * dephasing
    R = g**2 * width / (width**2 / 4 + delta**2)
    return kappa * R / (kappa * gamma + R * (kappa + gamma))


def decay_eigenvalues(g, kappa, gamma):
    matrix = np.array([[-gamma / 2, -1j * g], [-1j * g, -kappa / 2]])
    return np.linalg.eigvals(matrix)


def integrate_amplitudes(g, kappa, gamma):
    """Time integrals of |c_e|^2, |c_c|^2 and of the exchange current J."""
    k, y = kappa / g, gamma / g          # time measured in units of 1/g
    slowest = 2 * np.min(-decay_eigenvalues(1.0, k, y).real)

    def rhs(t, s):
        ce, cc = s[0], s[1]
        current = -2 * np.imag(np.conj(ce) * cc)
        return [-y / 2 * ce - 1j * cc, -k / 2 * cc - 1j * ce,
                abs(ce)**2, abs(cc)**2, current]

    sol = solve_ivp(rhs, (0, 35 / slowest), np.array([1, 0, 0, 0, 0], complex),
                    method="DOP853", rtol=1e-10, atol=1e-12)
    A, B, transferred = sol.y[2:, -1].real
    return A / g, B / g, transferred


def master_equation(g, kappa, gamma, delta=0.0, dephasing=0.0):
    """Mirror photon number from the Lindblad equation, in units with g near 1."""
    # basis: 0 = ground state without photon, 1 = excited emitter, 2 = photon
    H = np.zeros((3, 3), complex)
    H[1, 1] = delta
    H[1, 2] = H[2, 1] = g
    to_side, to_mirror, phase = (np.zeros((3, 3), complex) for _ in range(3))
    to_side[0, 1] = np.sqrt(gamma)
    to_mirror[0, 2] = np.sqrt(kappa)
    phase[1, 1] = np.sqrt(2 * dephasing)
    one = np.eye(3)
    L = -1j * (np.kron(H, one) - np.kron(one, H.T))
    for J in (to_side, to_mirror, phase):
        N = J.conj().T @ J
        L += np.kron(J, J.conj()) - 0.5 * (np.kron(N, one) + np.kron(one, N.T))
    augmented = np.zeros((10, 10), complex)
    augmented[:9, :9] = L
    augmented[9, 8] = kappa              # counts the mirror flux
    start = np.zeros(10, complex)
    start[4] = 1
    return (expm(augmented * 1000.0) @ start)[9].real


def explicit_modes(g, kappa, gamma, half_band, spacing=0.2, time=20.0):
    """Hermitian model: mirror and side continua as explicit discrete modes."""
    n_half = int(round(half_band / spacing))
    freq = spacing * np.arange(-n_half, n_half + 1)
    n = len(freq)
    H = np.zeros((2 + 2 * n, 2 + 2 * n))
    H[0, 1] = H[1, 0] = g
    H[np.arange(2, 2 + n), np.arange(2, 2 + n)] = freq
    H[np.arange(2 + n, 2 + 2 * n), np.arange(2 + n, 2 + 2 * n)] = freq
    H[1, 2:2 + n] = H[2:2 + n, 1] = np.sqrt(kappa * spacing / (2 * np.pi))
    H[0, 2 + n:] = H[2 + n:, 0] = np.sqrt(gamma * spacing / (2 * np.pi))
    E, V = eigh(H)
    psi = V @ (np.exp(-1j * E * time) * V[0])
    return np.sum(abs(psi[2:2 + n])**2)


# Amplitude dynamics in weak, strong and critical coupling
for k, y in [(0.2, 0.1), (2.0, 0.5), (4.5, 0.5), (20.0, 0.3), (0.3, 3.0)]:
    A, B, transferred = integrate_amplitudes(1.0, k, y)
    assert abs(k * B - formula(1.0, k, y)) < 1e-7
    assert abs(y * A + k * B - 1) < 1e-7
    assert abs(transferred - 4 / (k + y) * (A - B)) < 1e-7

# Explicit continua; finite bandwidth leaves an error of order rate/bandwidth
mode_target = formula(1.0, 1.5, 0.5)
mode_narrow = explicit_modes(1.0, 1.5, 0.5, 30.0)
mode_wide = explicit_modes(1.0, 1.5, 0.5, 60.0)
assert abs(mode_wide - mode_target) < 4e-3
assert abs(mode_wide - mode_target) < abs(mode_narrow - mode_target)

# Detuning and pure dephasing
for k, y, d, f in [(2.0, 0.5, 0, 0), (2.0, 0.5, 1.5, 0), (1.0, 0.4, 0, 2.0),
                   (3.0, 0.7, -2.0, 0.8)]:
    assert abs(master_equation(1.0, k, y, d, f)
               - general_formula(1.0, k, y, d, f)) < 1e-7
assert master_equation(1, 2, 0.5, 0, 1.0) < master_equation(1, 2, 0.5)

# Best mirror at fixed g and gamma, found from the master equation
best = minimize_scalar(lambda k: -master_equation(1.0, k, 0.4),
                       bounds=(0.3, 8.0), method="bounded",
                       options={"xatol": 1e-6})
assert abs(best.x - 2) < 2e-3            # a flat maximum limits the location
assert abs(-best.fun - (2 / 2.4)**2) < 1e-7

# Equal yield for kappa and 4g^2/kappa
assert abs(master_equation(1, 0.7, 0.4) - master_equation(1, 4 / 0.7, 0.4)) < 1e-7

# Purcell decay rate in the bad-cavity limit
slow_rate = 2 * np.min(-decay_eigenvalues(1.0, 200.0, 0.1).real)
assert abs(slow_rate / (0.1 + 4 / 200.0) - 1) < 1e-3

# Strong coupling with kappa >> gamma: the yield is still close to C/(1+C)
strong_C = 4 / (0.5 * 0.005)
strong_P = master_equation(1.0, 0.5, 0.005 * 4)
strong_C = 4 / (0.5 * 0.02)
assert abs(strong_P - strong_C / (1 + strong_C)) < 0.05

# Worked example
g, gamma = 5e9, 2e9
print(f"coupling g = {g:.3e} s^-1")
print(f"side decay rate gamma = {gamma:.3e} s^-1")
yields = []
for kappa in (2.5e9, 1e10, 4e10):
    A, B, _ = integrate_amplitudes(g, kappa, gamma)
    C = 4 * g**2 / (kappa * gamma)
    P = formula(g, kappa, gamma)
    assert abs(kappa * B - P) < 1e-7
    yields.append(kappa * B)
    print(f"--- mirror with kappa = {kappa:.3e} s^-1")
    print(f"cooperativity C = {C:.4f} (dimensionless)")
    print(f"factor C/(1+C) = {C / (1 + C):.6f} (dimensionless)")
    print(f"factor kappa/(kappa+gamma) = {kappa / (kappa + gamma):.6f} (dimensionless)")
    print(f"P from formula = {P:.6f} (dimensionless)")
    print(f"P from time integration = {kappa * B:.6f} (dimensionless)")
    print(f"side-loss probability gamma*A = {gamma * A:.6f} (dimensionless)")
    print(f"exchange rate R = {4 * g**2 / (kappa + gamma):.4e} s^-1")
    print(f"partner rate 4g^2/kappa = {4 * g**2 / kappa:.4e} s^-1")
    print(f"emitter dwell time A = {A * 1e12:.3f} ps")
    print(f"cavity dwell time B = {B * 1e12:.3f} ps")
    for i, ev in enumerate(decay_eigenvalues(g, kappa, gamma), 1):
        print(f"amplitude eigenvalue {i}: real {ev.real:.4e}, imag {ev.imag:.4e} s^-1")
assert abs(yields[0] - yields[2]) < 1e-7 and yields[1] > yields[0]

print("--- middle mirror, departures from the ideal case")
delta = dephasing = 1e10
detuned = master_equation(1.0, 1e10 / g, gamma / g, delta / g, 0)
dephased = master_equation(1.0, 1e10 / g, gamma / g, 0, dephasing / g)
assert abs(detuned - general_formula(g, 1e10, gamma, delta, 0)) < 1e-7
assert abs(dephased - general_formula(g, 1e10, gamma, 0, dephasing)) < 1e-7
print(f"detuning = {delta:.3e} s^-1, P = {detuned:.6f} (dimensionless)")
print(f"pure dephasing = {dephasing:.3e} s^-1, P = {dephased:.6f} (dimensionless)")
print("--- explicit-mode check: g = 1, kappa = 1.5, gamma = 0.5 (units of g)")
print(f"P with half-band 30 g = {mode_narrow:.5f} (dimensionless)")
print(f"P with half-band 60 g = {mode_wide:.5f} (dimensionless)")
print(f"P from formula = {mode_target:.5f} (dimensionless)")
print("all good")
```

Running it gives:

```
coupling g = 5.000e+09 s^-1
side decay rate gamma = 2.000e+09 s^-1
--- mirror with kappa = 2.500e+09 s^-1
cooperativity C = 20.0000 (dimensionless)
factor C/(1+C) = 0.952381 (dimensionless)
factor kappa/(kappa+gamma) = 0.555556 (dimensionless)
P from formula = 0.529101 (dimensionless)
P from time integration = 0.529101 (dimensionless)
side-loss probability gamma*A = 0.470899 (dimensionless)
exchange rate R = 2.2222e+10 s^-1
partner rate 4g^2/kappa = 4.0000e+10 s^-1
emitter dwell time A = 235.450 ps
cavity dwell time B = 211.640 ps
amplitude eigenvalue 1: real -1.1250e+09, imag 4.9984e+09 s^-1
amplitude eigenvalue 2: real -1.1250e+09, imag -4.9984e+09 s^-1
--- mirror with kappa = 1.000e+10 s^-1
cooperativity C = 5.0000 (dimensionless)
factor C/(1+C) = 0.833333 (dimensionless)
factor kappa/(kappa+gamma) = 0.833333 (dimensionless)
P from formula = 0.694444 (dimensionless)
P from time integration = 0.694444 (dimensionless)
side-loss probability gamma*A = 0.305556 (dimensionless)
exchange rate R = 8.3333e+09 s^-1
partner rate 4g^2/kappa = 1.0000e+10 s^-1
emitter dwell time A = 152.778 ps
cavity dwell time B = 69.444 ps
amplitude eigenvalue 1: real -3.0000e+09, imag 4.5826e+09 s^-1
amplitude eigenvalue 2: real -3.0000e+09, imag -4.5826e+09 s^-1
--- mirror with kappa = 4.000e+10 s^-1
cooperativity C = 1.2500 (dimensionless)
factor C/(1+C) = 0.555556 (dimensionless)
factor kappa/(kappa+gamma) = 0.952381 (dimensionless)
P from formula = 0.529101 (dimensionless)
P from time integration = 0.529101 (dimensionless)
side-loss probability gamma*A = 0.470899 (dimensionless)
exchange rate R = 2.3810e+09 s^-1
partner rate 4g^2/kappa = 2.5000e+09 s^-1
emitter dwell time A = 235.450 ps
cavity dwell time B = 13.228 ps
amplitude eigenvalue 1: real -2.4223e+09, imag 0.0000e+00 s^-1
amplitude eigenvalue 2: real -1.8578e+10, imag 0.0000e+00 s^-1
--- middle mirror, departures from the ideal case
detuning = 1.000e+10 s^-1, P = 0.474684 (dimensionless)
pure dephasing = 1.000e+10 s^-1, P = 0.543478 (dimensionless)
--- explicit-mode check: g = 1, kappa = 1.5, gamma = 0.5 (units of g)
P with half-band 30 g = 0.63663 (dimensionless)
P with half-band 60 g = 0.63410 (dimensionless)
P from formula = 0.63158 (dimensionless)
all good
```
